# Why lanthanum oxide consumes a silica interlayer without making silicon

**A film of La2O3 lies on a thin SiO2 interlayer, and the stack is annealed. Lanthanum binds oxygen more strongly than silicon does, and the silica disappears. Why does it end up as silicate, and not as elemental silicon with its oxygen taken by the lanthanum?**

## Mechanism: oxygen can be shared without being removed

Losing silica as a separate layer is not the same as reducing it. Reduction changes silicon from oxidation state $+4$ to $0$, which takes four electrons per atom. Some other species must supply them and be oxidised.

Lanthanum metal can do this, since each atom gives three electrons on becoming La$^{3+}$. In stoichiometric La2O3 those electrons have already gone to oxygen. Hartree–Fock energies of the free ions, in the def2-SVP basis with an effective core potential, show what a fourth would cost: the third ionisation takes 18.1 eV and the fourth 50.1 eV. The fourth opens the closed $5p$ shell. The larger def2-QZVP basis changes each value by less than 0.2 eV. A crystal also shifts these energies, so they are not reaction energies, but the jump supports the assumption made here that no phase contains La$^{4+}$. The remaining candidate for oxidation is oxygen itself, which could leave as O2; storage in another form, such as peroxide, is considered below.

Silicate formation needs no such partner:

$$
\mathrm{La_2O_3+SiO_2\rightarrow La_2SiO_5}.
$$

In ionic notation the product is $2\,\mathrm{La^{3+}}+\mathrm{SiO_4^{4-}}+\mathrm{O^{2-}}$. Of the three oxide ions in La2O3, two complete the SiO$_4^{4-}$ group and one stays outside it. Lanthanum remains $+3$, silicon $+4$ and oxygen $-2$. The silica network is taken apart, but its silicon is not reduced.

This shows that the reaction is possible without electron transfer, not that it is downhill. The negative silicate energies used below are inputs of rough size.

## An oxygen ledger that needs no energies

Let $N_{\mathrm O}$, $N_{\mathrm{La}}$ and $N_{\mathrm{Si}}$ be the numbers of atoms in the whole system. Full oxidation requires $3/2$ oxygen atoms per lanthanum and two per silicon, so the excess oxygen is

$$
X=N_{\mathrm O}-\tfrac32N_{\mathrm{La}}-2N_{\mathrm{Si}} .
$$

Reactions conserve atoms and therefore conserve $X$. For La2O3, $X=3-3=0$; for SiO2, $X=2-2=0$; for La2SiO5, $X=5-3-2=0$; for La2Si2O7, $X=7-3-4=0$. The other species considered have

$$
X(\mathrm{Si})=-2,\quad X(\mathrm{La})=-\tfrac32,\quad X(\mathrm{LaSi_2})=-\tfrac{11}{2},\quad X(\mathrm{SiO})=-1,\quad X(\mathrm{O_2})=2 .
$$

Start with stoichiometric oxides and $n_0$ silicon atoms from the substrate, so that $X=-2n_0$. Let $n_i$ be the final amount of species $i$. Conservation gives

$$
-2n_0=-2n_{\mathrm{Si}}-\tfrac32n_{\mathrm{La}}-\tfrac{11}{2}n_{\mathrm{LaSi_2}}-n_{\mathrm{SiO}}+2n_{\mathrm{O_2}} .
$$

Moving the silicon term to the left and dividing by two,

$$
n_{\mathrm{Si}}-n_0=n_{\mathrm{O_2}}-\tfrac34n_{\mathrm{La}}-\tfrac{11}{4}n_{\mathrm{LaSi_2}}-\tfrac12n_{\mathrm{SiO}} .
$$

The last three terms cannot be positive. Within this set of species, elemental silicon can increase only if O2 is released, whatever the reaction energies are.

A numerical test maximised the amount of elemental silicon obtainable from La2O3 + SiO2 + 3Si, imposing element conservation alone. Without O2 among the products the maximum was 3.00 atoms, the initial number. With O2 allowed it was 4.00.

## Free energy of the silicate route

Let $g(i)$ be the free energy per formula unit relative to the elements, with O2 at 1 bar. Let $g_1$ and $g_2$ be the free energies of La2SiO5 and La2Si2O7 relative to La2O3 and SiO2. Their full formation energies are then

$$
g(\mathrm{La_2SiO_5})=g(\mathrm{La_2O_3})+g(\mathrm{SiO_2})+g_1,
$$

$$
g(\mathrm{La_2Si_2O_7})=g(\mathrm{La_2O_3})+2g(\mathrm{SiO_2})+g_2 .
$$

Mix one La2O3 with $x$ SiO2. For $0<x<1$, silica runs out first, $x$ units of La2SiO5 form, and

$$
\Delta G=xg_1 .
$$

For $1<x<2$, let $a$ units of La2SiO5 and $b$ of La2Si2O7 form. Lanthanum conservation gives $a+b=1$, and silicon conservation gives $a+2b=x$. Hence $b=x-1$, $a=2-x$, and

$$
\Delta G=(2-x)g_1+(x-1)g_2=g_1+(x-1)(g_2-g_1).
$$

For $x>2$, all the La2O3 has become La2Si2O7, so $\Delta G=g_2$ and $x-2$ units of silica remain.

These are the lowest states of the two-silicate model if

$$
g_1<g_2-g_1<0 .
$$

The first inequality, equivalent to $g_1<g_2/2$, keeps La2SiO5 from separating into La2O3 and La2Si2O7. The second makes La2SiO5 take up further silica.

The model values are $g_1=-0.80$ eV and $g_2=-1.30$ eV, so $g_2-g_1=-0.50$ eV and both conditions hold. Lanthanum silicate apatite is left out of this energy model. It has $X=0$ and was included in the silicon-maximum test.

## Free energy of the redox route

If the oxygen of silica leaves as gas, the reaction is

$$
\mathrm{SiO_2\rightarrow Si+O_2}.
$$

Let $\mu=kT\ln(p/p_0)$ be the chemical potential of O2 at pressure $p$, relative to $p_0=1$ bar. Then

$$
\Delta G_{\mathrm{red}}=\mu-g(\mathrm{SiO_2}),
$$

and reduction requires $\mu<g(\mathrm{SiO_2})$.

Rough formation enthalpies are $-6.20$ eV per oxygen atom for La2O3 and $-4.70$ eV for SiO2. The corresponding entropies are $-1.00$ and $-0.95$ meV/K. Holding these constant with temperature, at 1200 K

$$
g(\mathrm{La_2O_3})=3(-6.20+1.20)=-15.00\ \mathrm{eV},
$$

$$
g(\mathrm{SiO_2})=2(-4.70+1.14)=-7.12\ \mathrm{eV}.
$$

Releasing O2 at 1 bar therefore costs 7.12 eV per SiO2, whereas forming La2SiO5 gains 0.80 eV.

If the oxygen were stored in some other phase, for instance as peroxide, each atom would have to be bound by more than $7.12/2=3.56$ eV relative to O2 for the products to lie below the unreacted oxides. To beat the silicate and leave elemental silicon, the binding would have to exceed $(7.12+0.80)/2=3.96$ eV. If the silicide LaSi2, considered below, can form instead, the limit is slightly lower, 3.92 eV.

Once silicate has formed, reduction is harder. For

$$
\mathrm{La_2SiO_5\rightarrow La_2O_3+Si+O_2},
$$

the free energy of La2O3 cancels and

$$
\Delta G=\mu-g(\mathrm{SiO_2})-g_1 .
$$

The threshold falls from $\mu=-7.12$ eV to $-7.92$ eV. With $kT=0.1034$ eV, the O2 pressure must be below $9.4\times10^{-28}$ Torr to reduce silica to elemental silicon and below $4.1\times10^{-31}$ Torr to reduce the silicate by this reaction. Their ratio, $e^{g_1/kT}=4.4\times10^{-4}$, is also the activity of SiO2 where La2O3 and La2SiO5 coexist.

A silicide offers a slightly easier path:

$$
\mathrm{La_2SiO_5\rightarrow\tfrac12LaSi_2+\tfrac34La_2O_3+\tfrac{11}{8}O_2}.
$$

Setting its free energy to zero, with $g(\mathrm{LaSi_2})=-1.80$ eV, gives

$$
\mu=\tfrac{8}{11}\left[\tfrac14g(\mathrm{La_2O_3})+g(\mathrm{SiO_2})+g_1-\tfrac12g(\mathrm{LaSi_2})\right]=-7.83\ \mathrm{eV},
$$

or $9.5\times10^{-31}$ Torr. This is still about a thousand times below the threshold for silica.

Such pressures measure oxygen affinity; they are not chamber settings. They also leave out SiO gas: if it is continually removed, silica can be lost at much higher O2 pressures. At a buried interface, a neighbouring metal can impose an equally low oxygen potential without any gas being pumped away, provided it binds oxygen strongly enough. Lanthanum metal in contact with La2O3 does so in this model, with $\mu=\tfrac23(-15.00)=-10.00$ eV; a weakly binding metal such as tungsten does not.

## What the stronger La–O bond does decide

With lanthanum *metal*, the exchange is

$$
\mathrm{4La+3SiO_2\rightarrow2La_2O_3+3Si},
$$

$$
\Delta G=2g(\mathrm{La_2O_3})-3g(\mathrm{SiO_2})
=2(-15.00)-3(-7.12)=-8.64\ \mathrm{eV}.
$$

Here the metal supplies the electrons, and its stronger oxygen binding makes the transfer downhill. At exactly this ratio, the model gains a further 0.26 eV if the silicon reacts with part of the La2O3 to give LaSi2 and La2SiO5. Enough extra silica prevents this. With ten SiO2 for four La, the oxide produced goes on to form two La2Si2O7. The total becomes $-8.64+2(-1.30)=-11.24$ eV, and three silicon atoms remain as the element. Numerical minimisation of the free energy gives the same energy and 3.00 silicon atoms.

Now suppose the formation enthalpy of La2O3 were only $-3.00$ eV per oxygen atom, with the entropies and silicate energies held fixed. Then $g(\mathrm{La_2O_3})=3(-3.00+1.20)=-5.40$ eV, and the exchange would cost $2(-5.40)+21.36=10.56$ eV. Silicate formation would return 2.60 eV, which is not enough. The minimisation then finds no elemental silicon.

The reaction between the two *oxides* still gains 0.80 eV per La2SiO5, because $g(\mathrm{La_2O_3})$ appears on both sides and cancels. In this comparison, bond strength switches metal scavenging on or off and leaves silicate formation unchanged.

The conclusion also survives errors in the rough data. In 200 random trials at a 1:1 oxide ratio, the two formation enthalpies were shifted independently by up to 0.2 eV per oxygen atom, and each silicate energy was scaled by a factor between 0.5 and 1.5. Every trial consumed the silica and produced neither silicon nor O2.

## How much La2O3 is needed for 1 nm of silica?

Take rough volumes of 45, 83 and 120 Å$^3$ per formula unit of SiO2, La2O3 and La2SiO5. A layer of thickness $t$ and formula volume $V$ contains $t/V$ units per area. Equal numbers of the two oxides require

$$
t_{\mathrm{La_2O_3}}=1.00\times\frac{83}{45}=1.84\ \mathrm{nm},
\qquad
t_{\mathrm{La_2SiO_5}}=1.00\times\frac{120}{45}=2.67\ \mathrm{nm}.
$$

If the product is La2Si2O7, half as much La2O3, 0.92 nm, is enough. A thinner film leaves some silica even at equilibrium in this model.

The electrical effect follows from the equivalent oxide thickness (EOT), the thickness of SiO2 with the same capacitance per area. The displacement field is the same in every layer, so each layer's voltage drop is proportional to $t_i/\varepsilon_i$, and

$$
\mathrm{EOT}=3.9\sum_i\frac{t_i}{\varepsilon_i}.
$$

With rough relative permittivities of 3.9 for SiO2, 24 for La2O3 and 12 for the silicate,

$$
\mathrm{EOT}_{\mathrm{before}}=1.00+1.84\times\frac{3.9}{24}=1.30\ \mathrm{nm},
$$

$$
\mathrm{EOT}_{\mathrm{after}}=2.67\times\frac{3.9}{12}=0.87\ \mathrm{nm}.
$$

The gain of 0.43 nm depends on the silicate's permittivity. With the other values fixed, conversion lowers the EOT if $120/\varepsilon<45/3.9+83/24$, that is, if $\varepsilon$ exceeds about 8.

## Where the argument can fail

**Oxygen-deficient oxide.** For La2O$_{3-\delta}$, $X=-\delta$ per formula unit. If all this deficit is transferred to silicon, then $-\delta=-2n_{\mathrm{Si}}$, so at most $\delta/2$ silicon atoms form. For $\delta=0.03$, one per cent of the oxygen, the limit is 0.015 silicon atoms per SiO2 at a 1:1 ratio. Whether it is approached depends on the energy released when the vacancies are filled.

**Silicon substrate.** Silicon can act as a reducing agent, but it is then consumed:

$$
\mathrm{5La_2O_3+11Si\rightarrow4LaSi_2+3La_2SiO_5}.
$$

Two La2O3 are reduced to metal by silicon, costing 8.64 eV. Four LaSi2 return 7.20 eV and three silicates return 2.40 eV, leaving $-0.96$ eV. Here lanthanum oxide gives up oxygen and some silicon is oxidised, the opposite of turning silica into silicon. The sign is uncertain: binding La2O3 more strongly by 0.2 eV per oxygen atom adds 1.2 eV to the cost and reverses it.

For a fully converted layer, the competing reaction is

$$
\mathrm{7La_2SiO_5+11Si\rightarrow4LaSi_2+5La_2Si_2O_7},
$$

with energy $8.64-7.20+7(0.80)-5(1.30)=+0.54$ eV. The model therefore keeps La2SiO5 on silicon, but by a margin too small to settle the real case.

**Loss of SiO.** The reaction SiO2 + Si → 2SiO also removes silica while consuming silicon. With a rough formation enthalpy of $-1.00$ eV and entropy of $+0.93$ meV/K for the gas, $g(\mathrm{SiO})=-2.12$ eV at 1200 K. At equilibrium each SiO contributes $kT\ln(p_{\mathrm{SiO}}/p_0)$, so

$$
kT\ln\frac{p_{\mathrm{SiO}}}{p_0}=\tfrac12g(\mathrm{SiO_2})-g(\mathrm{SiO}) .
$$

This gives $6.5\times10^{-4}$ Torr over silica and silicon. Where silicon meets the two silicates instead, the lower activity of SiO2 reduces the pressure to $5.8\times10^{-5}$ Torr. If SiO can escape into a better vacuum, evaporation competes with silicate formation. A continuous overlayer may block it; that is a question of transport.

**Small energies left out.** An entropy difference of 0.05 meV/K between La2SiO5 and the two separate oxides, a rough size for a reaction among solids, would change $g_1$ by 0.06 eV at 1200 K. An amorphous interlayer, with about 0.10 eV of excess energy per SiO2, would increase the driving force. If conversion adds interface energy $\gamma=0.50$ J/m$^2$, this cost balances the silicate gain at $t=\gamma V_{\mathrm{SiO_2}}/|g_1|=0.18$ nm. For 1 nm of silica it removes about 18% of the gain.

**Gate bias.** Reducing one SiO2 transfers four electrons, so the decomposition voltage is $-g(\mathrm{SiO_2})/4$ with elementary charge 1. At 400 K, $g(\mathrm{SiO_2})=2(-4.70+0.38)=-8.64$ eV, which gives 2.16 V if O2 is released at 1 bar. A bias of 1.00 V is insufficient under that condition. An electrode that binds oxygen lowers the required voltage. If a silicon electrode takes up the oxygen as SiO2, the threshold falls to zero for silica and to about 0.2 V for La2SiO5. At 1.00 V the oxide is then protected by slow kinetics, not by thermodynamics. If the full 1.00 V falls across the 2.67 nm silicate, the field there is 3.75 MV/cm; leakage and breakdown at that field are separate questions.

## Relation to a real gate stack

The nanometre thicknesses and the 1200 K anneal are in the range of high-k gate processing. The 1.84 nm La2O3 film is thick compared with the lanthanum oxide caps, a few tenths of a nanometre, used to adjust threshold voltage; by the estimate above, such a cap could not consume 1 nm of silica. Real silicates can be amorphous and graded in composition, and a short anneal may stop before equilibrium. Real stacks also exchange oxygen with their surroundings. If incoming oxygen grew another 0.10 nm of SiO2 that stayed unreacted, the calculated final EOT would rise from 0.87 to 0.97 nm. The thermodynamics gives the permitted direction of change, while diffusion and oxygen supply decide how far a particular stack goes. The main inputs and results are collected in the numerical output below.

## Computed results

```
Anneal temperature: 1200 K
Thermal energy kT: 0.1034 eV
Rough La2O3 formation enthalpy per O: -6.20 eV
Rough SiO2 formation enthalpy per O: -4.70 eV
Rough La2O3 formation entropy per O: -1.00 meV/K
Rough SiO2 formation entropy per O: -0.95 meV/K
g(La2O3) at anneal: -15.00 eV
g(SiO2) at anneal: -7.12 eV
Model g1, La2SiO5 from oxides: -0.80 eV
Model g2, La2Si2O7 from oxides: -1.30 eV
SiO2 -> Si + O2 at 1 bar: 7.12 eV
Needed binding of stored O, per O: 3.56 eV
4La + 3SiO2 -> 2La2O3 + 3Si: -8.64 eV
4La + 10SiO2, equilibrium energy gain: -11.24 eV
4La + 10SiO2, Si atoms formed: 3.00
Weak-binding test, La2O3 enthalpy per O: -3.00 eV
Max Si from La2O3+SiO2+3Si, no O2 release: 3.00
Max Si from same stack, O2 release allowed: 4.00
Random-energy trials, all without Si: 200
La third ionisation, UHF/def2-SVP: 18.1 eV
La fourth ionisation, UHF/def2-SVP: 50.1 eV
O2 threshold, SiO2 to Si: 9.4e-28 Torr
O2 threshold, La2SiO5 to La2O3+Si: 4.1e-31 Torr
O2 threshold, silicide allowed: 9.5e-31 Torr
SiO2 activity at La2O3/La2SiO5: 4.4e-04
Rough volume per SiO2: 45 angstrom^3
Rough volume per La2O3: 83 angstrom^3
Rough volume per La2SiO5: 120 angstrom^3
Rough relative permittivity SiO2: 3.9
Rough relative permittivity La2O3: 24
Rough relative permittivity silicate: 12
Initial SiO2 thickness: 1.00 nm
La2O3 thickness consumed: 1.84 nm
La2SiO5 thickness formed: 2.67 nm
Equivalent oxide thickness before: 1.30 nm
Equivalent oxide thickness after: 0.87 nm
Neglected solid entropy, energy size: 0.06 eV
Rough excess energy of amorphous SiO2: 0.10 eV
Rough added interface energy: 0.50 J/m^2
SiO2 thickness balancing interface cost: 0.18 nm
Missing O per La2O3 in vacancy example: 0.03
Max Si per SiO2 from that deficiency: 0.015
Rough SiO gas formation enthalpy: -1.00 eV
Rough SiO gas formation entropy: 0.93 meV/K
SiO pressure over Si + SiO2: 6.5e-04 Torr
Rough LaSi2 formation energy: -1.80 eV
5La2O3+11Si -> 4LaSi2+3La2SiO5: -0.96 eV
Temperature of use: 400 K
Gate bias: 1.00 V
SiO2 decomposition voltage in use: 2.16 V
Field across silicate in use: 3.75 MV/cm
```
